# Falling threshold voltage and the stability of parallel power transistors: a numerical check

```python
"""
Parallel power transistors: a positive temperature coefficient a of the
on-resistance does not ensure stable sharing when the threshold falls with T.
Result under test: a small temperature difference between equal devices grows if
    G = b * dT_sw - a * dT_on > 1
b     : relative temperature slope of one device's switching energy
dT_sw : temperature rise above the sink due to switching loss
dT_on : temperature rise above the sink due to conduction loss
Symbols: u = gate overdrive at the current plateau, gamma = -dVth/dT,
kappa = -dlnK/dT, s = gate slope, t_v = duration of the voltage transition.
Internal units are SI, except that the circuit simulation uses ns, nF and nJ.
Parameters are rough values for vertical fin-channel Ga2O3 transistors with a
shielded gate. Without the shield, C_GD would be near 100 pF instead of 8 pF,
and the critical frequency near 16 kHz. The assumed gamma of 5 mV/K needs a
further cause such as interface traps: an ideal channel gives about 1 mV/K
or less.
"""
import numpy as np
from scipy.constants import e as Q, k as KB, epsilon_0, m_e, h, pi
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# circuit and drive (currents and capacitances per device)
V_BUS, I_DEV, DUTY = 600.0, 5.0, 0.5
I_GATE, C_ISS, C_GD, V_ON = 0.040, 2.0e-9, 8.0e-12, 8.0
SLOPE = I_GATE / C_ISS
T_V = V_BUS * C_GD / I_GATE
# channel
VTH300, GAMMA, K300, M_K = 2.5, 0.005, 12.0, 1.0
# drift layer
AREA, N_D, W_DRIFT = 1.0e-5, 1.0e22, 10e-6
MU300, M_MU, EPS_R = 0.0130, 1.8, 10.0
# heat
T_SINK, R_TH, C_TH = 310.0, 2.0, 0.010
TAU = R_TH * C_TH
K_LOW, K_HIGH, M_HEAT, DIE, RHO_C = 15.0, 27.0, 1.2, 100e-6, 3.0e6


def vth(T, gamma=GAMMA):
    return VTH300 - gamma * (T - 300.0)


def gain_factor(T):
    return K300 * (300.0 / T) ** M_K


def r_drift(T):
    return W_DRIFT / (Q * N_D * MU300 * (300.0 / T) ** M_MU * AREA)


def device_current(vg, v, T):
    """Square-law channel in series with the drift resistance."""
    u = vg - vth(T)
    if u <= 0:
        return 0.0
    K, R = gain_factor(T), r_drift(T)
    sat = 0.5 * K * u * u
    if v >= u + sat * R:
        return sat
    c, d = K * R, 1.0 + K * R * u
    x = (d - np.sqrt(max(0.0, d * d - 2 * c * v))) / c
    return (v - x) / R


def edge(temps, offsets=0.0, gamma=GAMMA):
    """Plateau voltage, plateau currents and energies of one edge."""
    temps = np.asarray(temps, float)
    K, V = gain_factor(temps), vth(temps, gamma) + offsets
    total = len(temps) * I_DEV

    def excess(vp):
        return np.sum(0.5 * K * np.maximum(vp - V, 0) ** 2) - total
    top = V.max() + np.sqrt(2 * total / K.min()) + 0.01
    vp = brentq(excess, V.min(), top, xtol=1e-13)
    u = np.maximum(vp - V, 0)
    i = 0.5 * K * u**2
    return vp, i, V_BUS * (K * u**3 / (6 * SLOPE) + i * T_V / 2)


def powers(temps, f, offsets=0.0, gamma=GAMMA):
    """Mean loss of each device: two edges per cycle plus conduction."""
    temps = np.asarray(temps, float)
    over = V_ON - vth(temps, gamma) - offsets
    R = r_drift(temps) + 1 / (gain_factor(temps) * over)
    v = len(temps) * I_DEV / np.sum(1 / R)
    return 2 * f * edge(temps, offsets, gamma)[2] + DUTY * v * v / R


def derived(T):
    """Closed forms at equal temperatures."""
    K, kap = gain_factor(T), M_K / T
    u, uo = np.sqrt(2 * I_DEV / K), V_ON - vth(T)
    E = V_BUS * I_DEV * (u / (3 * SLOPE) + T_V / 2)
    dE = V_BUS * I_DEV * ((GAMMA - kap * u / 3) / SLOPE
                          + T_V / 2 * (2 * GAMMA / u - kap))
    rd, rc = r_drift(T), 1 / (K * uo)
    a = (rd * M_MU / T + rc * (kap - GAMMA / uo)) / (rd + rc)
    pc = DUTY * I_DEV**2 * (rd + rc)
    dP_dV_on = pc * rc / (rd + rc) / uo
    return dict(u=u, E=E, dE=dE, b=dE / E, a=a, pc=pc, R=rd + rc,
                rd=rd, dPon=dP_dV_on)


def operating_temperature(f):
    def balance(T):
        return T_SINK + R_TH * powers([T, T], f)[0] - T
    return brentq(balance, T_SINK, 1500.0, xtol=1e-10)


def loop_gain(f):
    d = derived(operating_temperature(f))
    return R_TH * (2 * f * d["dE"] - d["a"] * d["pc"])


def thermal_run(start, f, time, offsets=0.0, gamma=GAMMA):
    def rhs(t, T):
        return (T_SINK + R_TH * powers(T, f, offsets, gamma) - T) / TAU
    sol = solve_ivp(rhs, (0, time), start, method="LSODA",
                    rtol=1e-9, atol=1e-9)
    assert sol.success
    return sol.y[:, -1]


def simulate_edge(temps, turn_on, c_out=2e-12):
    """Time-domain switching edge: energies in J and mid-voltage currents."""
    n, r_diode = len(temps), 0.2
    total = n * I_DEV
    ci, cm, co = (n * c * 1e9 for c in (C_ISS, C_GD, c_out))
    ig = n * I_GATE * (1 if turn_on else -1)
    det = ci * (co + cm) - cm * cm

    def rhs(t, y):
        i = [device_current(y[0], y[1], T) for T in temps]
        net = total - sum(i) - max(0.0, (y[1] - V_BUS) / r_diode)
        return [(ig * (co + cm) + cm * net) / det,
                (ci * net + cm * ig) / det] + [y[1] * x for x in i]
    if turn_on:
        y0 = [min(vth(T) for T in temps) - 0.2, V_BUS + total * r_diode]
    else:
        y0 = [edge(temps)[0] + 0.5, 1.0]
    sol = solve_ivp(rhs, (0, 320.0), y0 + [0.0] * n, method="LSODA",
                    rtol=1e-7, atol=1e-6, max_step=1.0)
    assert sol.success
    j = np.argmin(abs(sol.y[1] - V_BUS / 2))
    mid = [device_current(sol.y[0, j], sol.y[1, j], T) for T in temps]
    return sol.y[2:, -1] * 1e-9, np.array(mid)


def simulated_mean_edge(temps, c_out=2e-12):
    on = simulate_edge(temps, True, c_out)[0]
    off = simulate_edge(temps, False, c_out)[0]
    return (on + off) / 2


# critical frequency from the closed-form criterion
f_c = brentq(lambda f: loop_gain(f) - 1, 10e3, 300e3, xtol=1e-6)
T0 = operating_temperature(f_c)
d0 = derived(T0)
rise_sw, rise_on = R_TH * 2 * f_c * d0["E"], R_TH * d0["pc"]

# circuit simulation against closed-form energies and temperature slope
E_near = simulated_mean_edge([T0 + 2, T0 - 2])
slope_sim = (E_near[0] - E_near[1]) / 4
assert abs(E_near.mean() / d0["E"] - 1) < 0.03
assert abs(slope_sim / d0["dE"] - 1) < 0.03
far = [T0 + 40, T0 - 40]
E_far = simulated_mean_edge(far)
assert np.max(abs(E_far - edge(far)[2])) < 0.03 * d0["E"]

# current sharing at a 20 K difference: plateau and on-state
pair = [T0 + 10, T0 - 10]
i_plateau = edge(pair)[1]
i_mid = simulate_edge(pair, True)[1]
share_plateau = i_plateau[0] / i_plateau.sum()
share_sim = i_mid[0] / i_mid.sum()
assert abs(share_plateau - share_sim) < 0.005


def on_state(temps):
    def excess(v):
        return (sum(device_current(V_ON, v, T) for T in temps)
                - len(temps) * I_DEV)
    v = brentq(excess, 1e-6, 20.0, xtol=1e-13)
    return v, np.array([device_current(V_ON, v, T) for T in temps])


i_on = on_state(pair)[1]
share_on = i_on[0] / i_on.sum()
assert share_on < 0.5 < share_plateau
assert on_state([T0 + 1] * 2)[0] > on_state([T0 - 1] * 2)[0]
v_on, i_close = on_state([T0 + 2, T0 - 2])
slope_on = DUTY * v_on * (i_close[0] - i_close[1]) / 4
# small finite-voltage curvature of the channel is absent from the formula
assert abs(slope_on / (-d0["a"] * d0["pc"]) - 1) < 0.03

# zero-temperature-coefficient overdrive from the device law
u_z = 2 * GAMMA * T0 / M_K


def current_slope(over):
    vg = vth(T0) + over
    return (device_current(vg, V_BUS, T0 + 0.5)
            - device_current(vg, V_BUS, T0 - 0.5))


assert current_slope(0.95 * u_z) > 0 > current_slope(1.05 * u_z)

# four devices: three difference modes at the threshold, one common mode
jac = np.zeros((4, 4))
for j in range(4):
    step = np.zeros(4)
    step[j] = 0.1
    jac[:, j] = R_TH * (powers(T0 + step, f_c)
                        - powers(T0 - step, f_c)) / 0.2
modes = np.sort(np.linalg.eigvals(jac).real)
assert np.max(abs(modes[1:] - 1)) < 1e-3 and modes[0] < 0.2

# control: constant threshold, everything else kept
p_flat = powers([T0 + 1, T0 - 1], f_c, gamma=0.0)
gain_flat = R_TH * (p_flat[0] - p_flat[1]) / 2
assert gain_flat < 0

# growth rate above and decay below the critical frequency
rates = {}
for x in (0.95, 1.05):
    T = operating_temperature(x * f_c)
    end = thermal_run([T + 0.01, T - 0.01], x * f_c, 0.2)
    rates[x] = np.log((end[0] - end[1]) / 0.02) / 0.2
    expected = (loop_gain(x * f_c) - 1) / TAU
    assert abs(rates[x] / expected - 1) < 0.01
assert rates[0.95] < 0 < rates[1.05]

# amplification of a small threshold mismatch
f8 = 0.8 * f_c
T8 = operating_temperature(f8)
d8 = derived(T8)
dP_dV = (2 * f8 * V_BUS * I_DEV * (1 / SLOPE + T_V / d8["u"])
         + d8["dPon"])
delta = 0.001
theta_formula = R_TH * dP_dV * delta / (1 - loop_gain(f8))
end = thermal_run([T8, T8], f8, 20.0, np.array([-delta, delta]) / 2)
theta_run = end[0] - end[1]
assert abs(theta_run / theta_formula - 1) < 0.01

# worked cases: 20 mV mismatch below threshold, equal devices above it
mismatch = np.array([-0.010, 0.010])
cases = []
for x in (0.50, 0.80, 0.95):
    T = operating_temperature(x * f_c)
    end = thermal_run([T, T], x * f_c, 20.0, mismatch)
    i = edge(end, mismatch)[1]
    cases.append((x, loop_gain(x * f_c), end, i[0] / i.sum()))
flat = thermal_run([T0, T0], 0.95 * f_c, 20.0, mismatch, gamma=0.0)
assert flat[0] - flat[1] < cases[-1][2][0] - cases[-1][2][1]
T = operating_temperature(1.05 * f_c)
final = thermal_run([T + 0.01, T - 0.01], 1.05 * f_c, 20.0)
i_final = edge(final)[1]
share_final = i_final[0] / i_final.sum()
assert share_final > 0.6

# sizes of neglected effects
w_dep = np.sqrt(2 * EPS_R * epsilon_0 * V_BUS / (Q * N_D))
assert w_dep < W_DRIFT
field = 2 * V_BUS / w_dep
c_out = Q * N_D * w_dep * AREA / V_BUS
E_cap = simulated_mean_edge([T0 + 2, T0 - 2], c_out)
cap_change = (E_cap[0] - E_cap[1]) / 4 / slope_sim - 1
lag = 2 * I_DEV / d0["u"] * 1e-9
swing = (I_DEV / AREA * field
         * (d0["u"] / (3 * SLOPE) + 2 * T_V / 3) / RHO_C)


def die_resistance(T, k300):
    return DIE / (k300 * (300 / T) ** M_HEAT * AREA)


def gain_with_heat_law(f):
    T = operating_temperature(f)
    extra = M_HEAT * die_resistance(T, K_LOW) / T * powers([T, T], f)[0]
    return loop_gain(f) + extra


f_heat = brentq(lambda f: gain_with_heat_law(f) - 1, 10e3, 300e3)
n_band = 2 * (2 * pi * 0.28 * m_e * KB * T0 / h**2) ** 1.5

print(f"Bus {V_BUS:.0f} V; current per device {I_DEV:.1f} A; duty {DUTY}")
print(f"Gate slope {SLOPE*1e-9:.3f} V/ns; voltage time {T_V*1e9:.0f} ns")
print(f"Gate: {I_GATE*1e3:.0f} mA, Ciss {C_ISS*1e9:.1f} nF,"
      f" Cgd {C_GD*1e12:.0f} pF, on-level {V_ON:.1f} V")
print(f"Vth(300 K) {VTH300:.2f} V; gamma {GAMMA*1e3:.1f} mV/K")
print(f"K(300 K) {K300:.1f} A/V^2, exponent {M_K:.1f}")
print(f"Area {AREA*1e4:.2f} cm2; drift layer {W_DRIFT*1e6:.0f} um,"
      f" doping {N_D*1e-6:.1e} cm^-3")
print(f"Mobility(300 K) {MU300*1e4:.0f} cm2/Vs, exponent {M_MU:.1f};"
      f" permittivity {EPS_R:.0f}")
print(f"Sink {T_SINK:.0f} K; Rth {R_TH:.1f} K/W; Cth {C_TH*1e3:.0f} mJ/K;"
      f" time constant {TAU*1e3:.0f} ms")
print("--- critical point ---")
print(f"Critical frequency {f_c*1e-3:.1f} kHz; junction {T0:.1f} K")
print(f"Vth there {vth(T0):.3f} V; K {gain_factor(T0):.3f} A/V^2")
print(f"Plateau overdrive {d0['u']:.3f} V; zero-coefficient {u_z:.2f} V")
print(f"R_on {d0['R']*1e3:.1f} mOhm, drift part {d0['rd']*1e3:.1f} mOhm")
print(f"a = {d0['a']*1e3:.3f} 1e-3/K; b = {d0['b']*1e3:.3f} 1e-3/K")
print(f"Edge energy {d0['E']*1e6:.1f} uJ; simulated"
      f" {E_near.mean()*1e6:.1f} uJ")
print(f"Edge energy slope {d0['dE']*1e6:.3f} uJ/K; simulated"
      f" {slope_sim*1e6:.3f} uJ/K")
print(f"Rise: switching {rise_sw:.1f} K, conduction {rise_on:.2f} K")
print(f"Gain parts: b*dT_sw {d0['b']*rise_sw:.4f},"
      f" a*dT_on {d0['a']*rise_on:.4f}")
print(f"Conduction power slope: formula {-d0['a']*d0['pc']*1e3:.2f} mW/K,"
      f" device law {slope_on*1e3:.2f} mW/K")
print(f"Four devices: common gain {modes[0]:.4f}, difference gains"
      f" {modes[1]:.4f} {modes[2]:.4f} {modes[3]:.4f}")
print(f"Difference gain with constant threshold {gain_flat:.3f}")
print("--- hot device at 20 K difference ---")
print(f"On-state share {share_on*100:.2f} %; plateau share"
      f" {share_plateau*100:.2f} %; simulated {share_sim*100:.2f} %")
print(f"Threshold lead {GAMMA*20*1e3:.0f} mV,"
      f" turn-on lead {GAMMA*20/SLOPE*1e9:.1f} ns")
print("--- thermal evolution ---")
for x, r in rates.items():
    print(f"Rate of difference at {x:.2f} f_c: {r:.3f} 1/s")
print(f"1 mV mismatch at 0.80 f_c: formula {theta_formula:.4f} K,"
      f" run {theta_run:.4f} K")
for x, g, end, share in cases:
    print(f"20 mV at {x:.2f} f_c: G {g:.3f}, T {end[0]:.1f} and"
          f" {end[1]:.1f} K, hot share {share*100:.1f} %")
print(f"20 mV at 0.95 f_c, constant threshold: difference"
      f" {flat[0]-flat[1]:.2f} K")
print(f"Equal devices at 1.05 f_c: G {loop_gain(1.05*f_c):.3f},"
      f" T {final[0]:.1f} and {final[1]:.1f} K")
print(f"Final hot share at 1.05 f_c {share_final*100:.1f} %")
print("--- neglected effects ---")
print(f"Output capacitance {c_out*1e12:.0f} pF changes energy slope"
      f" by {cap_change*100:.1f} %")
print(f"Source inductance 1 nH: current lag {lag*1e9:.1f} ns")
print(f"Temperature swing in one edge {swing:.2f} K")
print(f"Die resistance at junction T {die_resistance(T0, K_LOW):.2f} K/W (k300"
      f" {K_LOW:.0f} W/mK), {die_resistance(T0, K_HIGH):.2f} K/W"
      f" (k300 {K_HIGH:.0f} W/mK)")
print(f"Critical frequency, whole die at junction T, k falling as T^-{M_HEAT}:"
      f" {f_heat*1e-3:.1f} kHz")
print(f"Depletion width {w_dep*1e6:.2f} um;"
      f" peak field {field*1e-8:.2f} MV/cm")
print(f"Ratio to a rough 8 MV/cm breakdown field {field/8e8:.2f}")
print(f"Plateau overdrive / (kT/q) {d0['u']*Q/(KB*T0):.1f}")
print(f"Doping / band density of states {N_D/n_band:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Bus 600 V; current per device 5.0 A; duty 0.5
Gate slope 0.020 V/ns; voltage time 120 ns
Gate: 40 mA, Ciss 2.0 nF, Cgd 8 pF, on-level 8.0 V
Vth(300 K) 2.50 V; gamma 5.0 mV/K
K(300 K) 12.0 A/V^2, exponent 1.0
Area 0.10 cm2; drift layer 10 um, doping 1.0e+16 cm^-3
Mobility(300 K) 130 cm2/Vs, exponent 1.8; permittivity 10
Sink 310 K; Rth 2.0 K/W; Cth 10 mJ/K; time constant 20 ms
--- critical point ---
Critical frequency 137.2 kHz; junction 442.1 K
Vth there 1.790 V; K 8.144 A/V^2
Plateau overdrive 1.108 V; zero-coefficient 4.42 V
R_on 116.2 mOhm, drift part 96.5 mOhm
a = 3.627 1e-3/K; b = 7.824 1e-3/K
Edge energy 235.4 uJ; simulated 236.4 uJ
Edge energy slope 1.842 uJ/K; simulated 1.848 uJ/K
Rise: switching 129.2 K, conduction 2.91 K
Gain parts: b*dT_sw 1.0105, a*dT_on 0.0105
Conduction power slope: formula -5.27 mW/K, device law -5.27 mW/K
Four devices: common gain 0.0449, difference gains 1.0000 1.0000 1.0000
Difference gain with constant threshold -0.303
--- hot device at 20 K difference ---
On-state share 48.19 %; plateau share 53.38 %; simulated 53.36 %
Threshold lead 100 mV, turn-on lead 5.0 ns
--- thermal evolution ---
Rate of difference at 0.95 f_c: -2.384 1/s
Rate of difference at 1.05 f_c: 2.371 1/s
1 mV mismatch at 0.80 f_c: formula 1.1081 K, run 1.1081 K
20 mV at 0.50 f_c: G 0.511, T 378.5 and 372.8 K, hot share 52.0 %
20 mV at 0.80 f_c: G 0.808, T 426.4 and 404.3 K, hot share 54.7 %
20 mV at 0.95 f_c: G 0.952, T 481.2 and 392.9 K, hot share 65.8 %
20 mV at 0.95 f_c, constant threshold: difference 3.85 K
Equal devices at 1.05 f_c: G 1.047, T 562.7 and 353.4 K
Final hot share at 1.05 f_c 83.5 %
--- neglected effects ---
Output capacitance 217 pF changes energy slope by -0.8 %
Source inductance 1 nH: current lag 9.0 ns
Temperature swing in one edge 2.42 K
Die resistance at junction T 1.06 K/W (k300 15 W/mK), 0.59 K/W (k300 27 W/mK)
Critical frequency, whole die at junction T, k falling as T^-1.2: 114.7 kHz
Depletion width 8.14 um; peak field 1.47 MV/cm
Ratio to a rough 8 MV/cm breakdown field 0.18
Plateau overdrive / (kT/q) 29.1
Doping / band density of states 0.0015
ALL CHECKS PASSED
```
